## Non-local potential and effective mass: what responds?

**Result.** Let $H=p^2/2m_0+V_{loc}(\mathbf r)+V_{NL}$, without spin, and $H_k=e^{-i\mathbf k\cdot\mathbf r}He^{i\mathbf k\cdot\mathbf r}$. Differentiation gives

$$\frac1\hbar\nabla_kH_k=e^{-i\mathbf k\cdot\mathbf r}\,\mathbf v\,e^{i\mathbf k\cdot\mathbf r},\qquad \mathbf v=\frac{\mathbf p}{m_0}+\frac i\hbar[V_{NL},\mathbf r].$$

Second-order perturbation theory for a nondegenerate band $n$ gives

$$\hbar^2\Big(\frac1{m^*}\Big)_{\mu\nu}=\langle n|\partial_\mu\partial_\nu H_k|n\rangle+2\,\mathrm{Re}\sum_{m\ne n}\frac{\langle n|\partial_\mu H_k|m\rangle\langle m|\partial_\nu H_k|n\rangle}{E_n-E_m}.$$

$V_{loc}$ commutes with $\mathbf r$, so without $V_{NL}$ the first term is $\hbar^2\delta_{\mu\nu}/m_0$.

**Model.** Diamond lattice of Si, with assumed parameters throughout:

- Lattice constant $a=$ 0.54 nm; atoms at $\pm\boldsymbol\tau$, $\boldsymbol\tau=\frac a8(1,1,1)$.
- Kleinman–Bylander s projector on each atom, $D|\chi\rangle\langle\chi|$, with normalised $\chi\propto e^{-r^2/2b^2}$, $D=$ 1 eV, $b=$ 0.08 nm.
- Plane waves $\mathbf G=0$ and $\frac{2\pi}a(\pm1,\pm1,\pm1)$. $V_{loc}$ couples 0 to each other wave by $V_3\cos(\mathbf G\cdot\boldsymbol\tau)$, $V_3=$ −2 eV; its other elements are zero.

Take the lowest state at Γ and $\mathbf k\parallel[001]$. Energies are in units of $E_1=\hbar^2(2\pi/a)^2/2m_0$. Define

$$\kappa=\Big(\frac{2\pi b}a\Big)^2,\quad g=e^{-3\kappa/2},\quad \lambda=\frac{8D(4\pi b^2)^{3/2}}{a^3E_1}.$$

The symmetric combination $|e\rangle$ of the eight waves, with signs those of $\cos(\mathbf G\cdot\boldsymbol\tau)$, mixes with $|0\rangle$:

$$\begin{pmatrix}\lambda&C\\C&3+4\lambda g^2\end{pmatrix},\qquad C=\frac{2V_3}{E_1}+2\lambda g.$$

Its lower eigenvalue is $\varepsilon$, its eigenvector $(c_0,c_e)$. The combination odd in $G_z$ has energy 3. The sum rule becomes $m_0/m^*=F+S$:

$$F=1-\lambda\kappa P\,[c_0+2(1-\kappa)g\,c_e],\qquad P=c_0+2g\,c_e,$$
$$S=-\frac{w^2}{3-\varepsilon},\qquad w=2c_e-2\kappa\lambda gP.$$

**Question.** How does $m^*$ respond if

1. the projector is switched off;
2. $D$ changes sign;
3. $b$ is halved at fixed $Db^3$;
4. the crystal stays, but $\mathbf p/m_0$ replaces $\mathbf v$ and $F$ is set to 1?

**Reasoning.** Here $C<0$ and $\kappa<1$, so $c_0,c_e$ share a sign and $F-1$ has the sign of $-D$: a repulsive projector makes the band heavier through $F$.

1. $F$ rises to 1: lighter. At fixed state $w$ loses its subtraction, so its square grows and $S$ opposes.
2. At fixed state $F-1$ reverses with equal size: lighter still. The two parts of $w$ now add; $S$ opposes again.
3. $\lambda$ stays, $\kappa$ falls to a quarter. For the single wave $\mathbf G=0$, $F-1=-\lambda\kappa$ also falls to a quarter: lighter. As $\kappa\to0$ both non-local corrections vanish.
4. Two errors of opposite sign: $F$ too large, $S$ too negative. Calculation must decide.

**Calculation.** The state is recomputed in cases 1–3.

| Case | $F$ | $S$ | $m^*/m_0$ |
|---|---|---|---|
| start | 0.789 | −0.0332 | 1.32 |
| 1: $D=0$ | 1 | −0.0701 | 1.08 |
| 2: $-D$ | 1.21 | −0.114 | 0.911 |
| 3: $b/2$ | 0.934 | −0.0123 | 1.08 |
| 4: $\mathbf p$ for $\mathbf v$ | 1 | −0.0626 | 1.07 |

- Cases 1–3 all lower the mass; in case 2 it drops below $m_0$.
- In case 3, $F-1$ falls to 0.313 of its start value, more than a quarter, because $|e\rangle$ is mixed in.
- In case 4 the error in $F$ wins: the mass comes out too light by 19.4 percent.